**Manganese dose on the sidewalls of a copper line**

The program tests the dose $\Gamma=nxw/2$ that each sidewall receives when all manganese leaves a tall copper line; $n$ is the atomic density, $x$ the manganese fraction and $w$ the width. It asserts this formula against counts of atoms in an explicit fcc lattice at two widths, and against a lattice with random manganese labels. A further lattice count tests the dose when the floor of a 40 nm high line collects as much per unit area as the sidewalls. The equilibrium residue from a quadratic equation is compared with the most probable split found by counting arrangements. The diffusion series and the time for 99 percent transfer are compared with a finite-difference solution. For 20 nm width and one atomic percent, the output shows 8.47 atoms per nm² on each wall, about half a Cu(111) plane. With the model parameters used, 0.29 percent of the manganese stays in the line at equilibrium, and 99 percent reaches perfectly absorbing walls in 1.65 h.

## Numerical verification

```python
"""
Result under test: if all manganese in a tall copper line goes to its two
sidewalls, each wall receives dose = n * x * w / 2 atoms per unit wall area.
  n: copper atoms per volume, x: atomic fraction of Mn, w: line width.
Also tested: the equilibrium residue of Mn in the line when wall sites bind
Mn with a finite energy, and the time for Mn to diffuse to the walls.
Lengths are in nm, energies in eV, times in s, temperatures in K.
Material data are rough typical values; binding energies, the
diffusivity and the excess atomic volume of Mn are assumed round values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

# Inputs
lattice = 0.3615             # Cu lattice parameter, nm
width = 20.0                 # nm
fraction = 0.01              # atomic fraction of Mn
height = 40.0                # nm, used only for the finite-height estimate
temperature = 673.0          # K
binding = 0.6                # eV, wall site relative to line interior
diffusivity = 0.03           # nm^2/s at the anneal temperature
mass_cu, mass_mn, mass_o, mass_si = 63.546, 54.938, 15.999, 28.085  # g/mol
rho_cu, rho_mno, rho_silicate = 8.96, 5.4, 3.7                      # g/cm^3
lattice_mno = 0.4445         # nm, rocksalt cell with four Mn
kT = const.k * temperature / const.e


def volume_per_unit(molar_mass, density):
    """Volume in nm^3 of one formula unit."""
    return molar_mass / (density * const.N_A) * 1e21


def wall_dose(w, x=fraction):
    return 4 / lattice**3 * x * w / 2


def fcc_sites(nx, ny, nz):
    """Coordinates in nm of an fcc block of nx*ny*nz cubic cells."""
    cells = np.stack(np.meshgrid(np.arange(nx), np.arange(ny),
                                 np.arange(nz), indexing="ij"), -1)
    basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    return lattice * (cells.reshape(-1, 1, 3) + basis).reshape(-1, 3)


density = 4 / lattice**3
dose = wall_dose(width)

# Site density from the lattice against that from the mass density.
density_from_mass = 1 / volume_per_unit(mass_cu, rho_cu)
assert abs(density_from_mass / density - 1) < 0.01  # rough input data

# Count atoms in the half-line next to one wall, averaged over wall position.
sites = fcc_sites(60, 20, 20)
side_area = (20 * lattice)**2
shifts = (np.arange(50) + 0.5) / 50 * lattice / 2
for test_width in (width, width / 2):
    counts = [np.count_nonzero((sites[:, 0] > s)
                               & (sites[:, 0] < s + test_width / 2))
              for s in shifts]
    counted = fraction * np.mean(counts) / side_area
    assert abs(counted / wall_dose(test_width) - 1) < 2e-3

# Random Mn labels; every Mn atom goes to the nearer wall.
rng = np.random.default_rng(7)
sites = fcc_sites(60, 60, 60)
left_wall = 0.05
depth = sites[:, 0] - left_wall
is_mn = rng.random(len(sites)) < fraction
in_line = is_mn & (depth > 0) & (depth < width)
near_left = np.count_nonzero(in_line & (depth < width / 2))
near_right = np.count_nonzero(in_line) - near_left
random_doses = np.array([near_left, near_right]) / (60 * lattice)**2
# Four standard deviations of the count plus one lattice plane at the edge.
noise = 4 / np.sqrt(min(near_left, near_right)) + lattice / width
assert np.all(np.abs(random_doses / dose - 1) < noise)

# Finite height, with equal collection per unit area on floor and sidewalls.
dose_floor = density * fraction * width * height / (2 * height + width)
sites = fcc_sites(60, 115, 4)
inside = ((sites[:, 0] > 0.05) & (sites[:, 0] < 0.05 + width)
          & (sites[:, 1] > 0.05) & (sites[:, 1] < 0.05 + height))
collecting_area = (2 * height + width) * 4 * lattice
counted = fraction * np.count_nonzero(inside) / collecting_area
edge_error = lattice / 2 * (1 / width + 1 / height)
assert abs(counted / dose_floor - 1) < edge_error

# Equivalent compound films, one Mn per formula unit.
volume_mno = volume_per_unit(mass_mn + mass_o, rho_mno)
assert abs(volume_mno / (lattice_mno**3 / 4) - 1) < 0.02  # rough density
volume_silicate = volume_per_unit(mass_mn + mass_si + 3 * mass_o,
                                  rho_silicate)
film_mno = dose * volume_mno
film_silicate = dose * volume_silicate

# Atomic fraction if one percent were meant by weight.
x_weight = (0.01 / mass_mn) / (0.01 / mass_mn + 0.99 / mass_cu)
mass_share = x_weight * mass_mn / (x_weight * mass_mn
                                   + (1 - x_weight) * mass_cu)
assert abs(mass_share - 0.01) < 1e-12

# Equilibrium between wall sites and line interior.
plane = 4 / (np.sqrt(3) * lattice**2)
site_ratio = plane / (density * width / 2)
boltz = np.exp(binding / kT)
qa = (boltz - 1) * site_ratio
qb = 1 + (boltz - 1) * fraction + boltz * site_ratio
qc = boltz * fraction
coverage = 2 * qc / (qb + np.sqrt(qb**2 - 4 * qa * qc))
residual = fraction - site_ratio * coverage

# Independent road: most probable split found by counting arrangements.
wall_sites = 1_000_000
bulk_sites = round(wall_sites / site_ratio)
mn_atoms = round(fraction * bulk_sites)
on_wall = np.arange(min(mn_atoms, wall_sites) + 1, dtype=float)
in_bulk = mn_atoms - on_wall
log_weight = (on_wall * binding / kT
              - gammaln(on_wall + 1) - gammaln(wall_sites - on_wall + 1)
              - gammaln(in_bulk + 1) - gammaln(bulk_sites - in_bulk + 1))
best = int(np.argmax(log_weight))
residual_counted = in_bulk[best] / bulk_sites
assert abs(residual_counted / residual - 1) < 0.01  # whole-atom resolution
assert abs(best / wall_sites / coverage - 1) < 1e-4

# Grain boundaries across the line compete for Mn with a weaker binding.
gb_binding, gb_spacing = 0.2, 20.0
gb_area_ratio = width / (2 * gb_spacing)


def occupancy(x, energy):
    weight = x * np.exp(energy / kT)
    return weight / (1 - x + weight)


def mn_excess(x):
    return (x + site_ratio * occupancy(x, binding)
            + site_ratio * gb_area_ratio * occupancy(x, gb_binding)
            - fraction)


x_gb = brentq(mn_excess, 0, fraction, xtol=1e-16)
gb_share = (site_ratio * gb_area_ratio * occupancy(x_gb, gb_binding)
            / fraction)
assert gb_share < 0.01

# Diffusion to perfectly absorbing walls.
tau = width**2 / (np.pi**2 * diffusivity)
odd = np.arange(1, 200, 2)


def fraction_left(t):
    return np.sum(8 / (np.pi * odd)**2 * np.exp(-odd**2 * t / tau))


time_99 = tau * np.log(800 / np.pi**2)
nodes = 399
step = width / (nodes + 1)
laplacian = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
             + np.diag(np.ones(nodes - 1), -1)) / step**2
rates, modes = np.linalg.eigh(diffusivity * laplacian)
start = modes.T @ np.ones(nodes)


def fraction_left_grid(t):
    profile = modes @ (np.exp(rates * t) * start)
    return profile.sum() * step / width


for t in (300.0, 3600.0):
    assert abs(fraction_left_grid(t) / fraction_left(t) - 1) < 1e-3
assert abs(fraction_left_grid(time_99) / 0.01 - 1) < 1e-3

# Sizes of small neglected effects.
expansion, room = 17e-6, 293.0        # 1/K and K, rough
hot_change = (1 + expansion * (temperature - room))**-2 - 1
mn_oversize = 0.2                     # assumed relative excess atomic volume
swelling_change = 1 / (1 + fraction * mn_oversize) - 1


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Cu lattice parameter (rough)", f"{lattice:.4f}", "nm")
show("line width", f"{width:.0f}", "nm")
show("Mn atomic fraction", f"{100 * fraction:.1f}", "at.%")
show("Cu atomic density from lattice", f"{density:.2f}", "per nm^3")
show("Cu mass density (rough)", f"{rho_cu:.2f}", "g/cm^3")
show("Cu atomic density from mass", f"{density_from_mass:.2f}", "per nm^3")
show("Mn density in line", f"{density * fraction:.4f}", "per nm^3")
show("dose on each sidewall", f"{dose:.2f}", "per nm^2")
show("dose on each sidewall", f"{dose * 1e14:.2e}", "per cm^2")
show("both walls, per side-view area", f"{2 * dose:.2f}", "per nm^2")
show("random count, left wall", f"{random_doses[0]:.2f}", "per nm^2")
show("random count, right wall", f"{random_doses[1]:.2f}", "per nm^2")
show("dose at half the width", f"{wall_dose(width / 2):.2f}", "per nm^2")
show("Cu(111) plane density", f"{plane:.2f}", "per nm^2")
show("dose / Cu(111) plane", f"{dose / plane:.3f}")
show("MnO density (rough)", f"{rho_mno:.1f}", "g/cm^3")
show("MnO volume per Mn", f"{volume_mno:.4f}", "nm^3")
show("equivalent MnO film", f"{film_mno:.2f}", "nm")
show("MnSiO3 density (rough)", f"{rho_silicate:.1f}", "g/cm^3")
show("MnSiO3 volume per Mn", f"{volume_silicate:.4f}", "nm^3")
show("equivalent MnSiO3 film", f"{film_silicate:.2f}", "nm")
show("line height for floor estimate", f"{height:.0f}", "nm")
show("dose if floor collects equally", f"{dose_floor:.2f}", "per nm^2")
show("change, equal floor collection", f"{100 * (dose_floor / dose - 1):.1f}", "%")
show("1 wt.% Mn as atomic fraction", f"{100 * x_weight:.3f}", "at.%")
show("dose for 1 wt.% Mn", f"{wall_dose(width, x_weight):.2f}", "per nm^2")
show("anneal temperature", f"{temperature:.0f}", "K")
show("thermal energy kT", f"{kT:.4f}", "eV")
show("wall binding energy (model)", f"{binding:.1f}", "eV")
show("Boltzmann factor K", f"{boltz:.3e}")
show("site ratio g", f"{site_ratio:.5f}")
show("wall coverage at equilibrium", f"{coverage:.4f}")
show("Mn fraction left in line", f"{residual:.2e}")
show("same, by counting arrangements", f"{residual_counted:.2e}")
show("share of Mn left in line", f"{100 * residual / fraction:.2f}", "%")
show("diffusivity (model)", f"{diffusivity:.2f}", "nm^2/s")
show("slowest decay time tau", f"{tau:.0f}", "s")
show("share not yet at walls, 1 h", f"{100 * fraction_left(3600):.2f}", "%")
show("same, finite differences", f"{100 * fraction_left_grid(3600):.2f}", "%")
show("time for 99 % to reach walls", f"{time_99:.0f}", "s")
show("time for 99 % to reach walls", f"{time_99 / 3600:.2f}", "h")
show("Cu linear expansion (rough)", f"{expansion:.1e}", "per K")
show("dose change, free expansion", f"{100 * hot_change:.2f}", "%")
show("Mn excess atomic volume (assumed)", f"{100 * mn_oversize:.0f}", "%")
show("dose change, Mn swelling", f"{100 * swelling_change:.2f}", "%")
show("grain-boundary binding (model)", f"{gb_binding:.1f}", "eV")
show("grain-boundary spacing (model)", f"{gb_spacing:.0f}", "nm")
show("Mn share at grain boundaries", f"{100 * gb_share:.2f}", "%")
print("done: every assertion held")
```

It prints:

```
Cu lattice parameter (rough): 0.3615 nm
line width: 20 nm
Mn atomic fraction: 1.0 at.%
Cu atomic density from lattice: 84.67 per nm^3
Cu mass density (rough): 8.96 g/cm^3
Cu atomic density from mass: 84.91 per nm^3
Mn density in line: 0.8467 per nm^3
dose on each sidewall: 8.47 per nm^2
dose on each sidewall: 8.47e+14 per cm^2
both walls, per side-view area: 16.93 per nm^2
random count, left wall: 8.37 per nm^2
random count, right wall: 8.37 per nm^2
dose at half the width: 4.23 per nm^2
Cu(111) plane density: 17.67 per nm^2
dose / Cu(111) plane: 0.479
MnO density (rough): 5.4 g/cm^3
MnO volume per Mn: 0.0218 nm^3
equivalent MnO film: 0.18 nm
MnSiO3 density (rough): 3.7 g/cm^3
MnSiO3 volume per Mn: 0.0588 nm^3
equivalent MnSiO3 film: 0.50 nm
line height for floor estimate: 40 nm
dose if floor collects equally: 6.77 per nm^2
change, equal floor collection: -20.0 %
1 wt.% Mn as atomic fraction: 1.155 at.%
dose for 1 wt.% Mn: 9.78 per nm^2
anneal temperature: 673 K
thermal energy kT: 0.0580 eV
wall binding energy (model): 0.6 eV
Boltzmann factor K: 3.113e+04
site ratio g: 0.02087
wall coverage at equilibrium: 0.4777
Mn fraction left in line: 2.94e-05
same, by counting arrangements: 2.94e-05
share of Mn left in line: 0.29 %
diffusivity (model): 0.03 nm^2/s
slowest decay time tau: 1351 s
share not yet at walls, 1 h: 5.64 %
same, finite differences: 5.64 %
time for 99 % to reach walls: 5938 s
time for 99 % to reach walls: 1.65 h
Cu linear expansion (rough): 1.7e-05 per K
dose change, free expansion: -1.28 %
Mn excess atomic volume (assumed): 20 %
dose change, Mn swelling: -0.20 %
grain-boundary binding (model): 0.2 eV
grain-boundary spacing (model): 20 nm
Mn share at grain boundaries: 0.10 %
done: every assertion held
```
